# Minimum Channel Length for Limited Source-Drain Tunnelling Through a Rectangular Barrier

An electron with transport mass $0.20\,m_e$, where $m_e$ is the free-electron mass, meets a barrier 0.40 eV high at an energy of 0.10 eV. If the transmission is to stay at or below $10^{-6}$, the exponential decay of the wave alone suggests a channel 5.50 nm long. At that length, however, the transmission is $3.0\times10^{-6}$, three times the permitted value. The length that meets the requirement is 5.94 nm. The missing 0.44 nm comes from the matching of the wave at the two ends of the channel, which the exponential estimate leaves out.

Let the source occupy $x<0$, the channel $0<x<L$, and the drain $x>L$. The potential energy is zero in source and drain and $U>0$ in the channel, with energies measured from the common band edge of source and drain. The drain bias is taken to be negligible. The band is parabolic, with the same transport mass $m$ in all three regions, and transport is coherent. These numbers are round model parameters and describe no particular material.

Consider first motion along $x$, at an energy $0<E<U$. The Schrödinger equation is

$$
-\frac{\hbar^2}{2m}\psi''+V(x)\psi=E\psi .
$$

Outside the barrier it gives $\psi''=-k^2\psi$, and inside it gives $\psi''=\kappa^2\psi$, where

$$
k=\frac{\sqrt{2mE}}{\hbar},\qquad
\kappa=\frac{\sqrt{2m(U-E)}}{\hbar}.
$$

Both $\psi$ and $\psi'/m$ are continuous at an abrupt interface. Because $m$ is uniform, $\psi'$ itself is continuous.

It is convenient to fix the transmitted wave and ask what incident wave produces it. In the drain there is only an outgoing wave, $\psi=e^{ik(x-L)}$, so that $\psi(L)=1$ and $\psi'(L)=ik$. The solution in the channel with these end values is

$$
\psi(x)=\cosh[\kappa(L-x)]-\frac{ik}{\kappa}\sinh[\kappa(L-x)].
$$

Its derivative is $-\kappa\sinh[\kappa(L-x)]+ik\cosh[\kappa(L-x)]$, which equals $ik$ at $x=L$, as required. With the abbreviations $C=\cosh\kappa L$ and $S=\sinh\kappa L$, the values at the source end are

$$
\psi(0)=C-\frac{ik}{\kappa}S,\qquad
\psi'(0)=ikC-\kappa S .
$$

In the source the wave is $Ae^{ikx}+Be^{-ikx}$, with $A$ the incident and $B$ the reflected amplitude. Continuity gives $A+B=\psi(0)$ and $ik(A-B)=\psi'(0)$. Since $-1/i=i$, the second condition reads $A-B=C+i(\kappa/k)S$. Half the sum and half the difference of the two conditions are

$$
A=C+\frac{i}{2}\left(\frac{\kappa}{k}-\frac{k}{\kappa}\right)S,\qquad
B=-\frac{i}{2}\left(\frac{\kappa}{k}+\frac{k}{\kappa}\right)S .
$$

The real and imaginary parts of $A$ are now explicit. Using $C^2=1+S^2$,

$$
|A|^2=1+S^2\left[1+\frac14\left(\frac{\kappa}{k}-\frac{k}{\kappa}\right)^2\right]
=1+\frac14\left(\frac{\kappa}{k}+\frac{k}{\kappa}\right)^2S^2 .
$$

The last form follows from $(a-b)^2+4ab=(a+b)^2$ with $ab=(\kappa/k)(k/\kappa)=1$. The second term is $|B|^2$, so $|A|^2-|B|^2=1$: incident current minus reflected current equals transmitted current.

Source and drain have equal velocities, so the transmission is $T=1/|A|^2$. To express it through energies, note that

$$
\left(\frac{\kappa}{k}+\frac{k}{\kappa}\right)^2
=\frac{(\kappa^2+k^2)^2}{k^2\kappa^2}
=\frac{(2mU/\hbar^2)^2}{(2m/\hbar^2)^2E(U-E)}
=\frac{U^2}{E(U-E)} .
$$

Therefore

$$
T(E,L)=\left[1+\frac{U^2\sinh^2(\kappa L)}{4E(U-E)}\right]^{-1}.
$$

At fixed $E$ the hyperbolic sine grows with $L$, so $T$ falls strictly from one at $L=0$ towards zero. A prescribed transmission $T_0$ with $0<T_0<1$ is thus reached at one length. The requirement $T\le T_0$ means $1/T-1\ge1/T_0-1$, or

$$
\sinh^2(\kappa L)\ge
\frac{4E(U-E)}{U^2}\left(\frac1{T_0}-1\right).
$$

Both sides are positive and $\sinh$ increases for positive argument. Taking the square root and inverting gives $L\ge L_{\min}$, where

$$
\boxed{
L_{\min}=\frac{\hbar}{\sqrt{2m(U-E)}}\,
\operatorname{arcsinh}\sqrt{
\frac{4E(U-E)}{U^2}\left(\frac1{T_0}-1\right)}
}
$$

At $L=L_{\min}$ the transmission equals $T_0$; a transmission strictly below $T_0$ needs a length strictly above $L_{\min}$.

For the example, $\hbar^2/m_e=0.0762$ eV nm$^2$. The decay constant is

$$
\kappa=\sqrt{\frac{2(0.20)(0.40-0.10)}{0.0762}}\ \mathrm{nm}^{-1}
=1.255\ \mathrm{nm}^{-1}.
$$

The factor $4E(U-E)/U^2$ is $4(0.10)(0.30)/(0.40)^2=0.75$. With $T_0=10^{-6}$ the inverse hyperbolic sine is 7.457, and

$$
L_{\min}=\frac{7.457}{1.255\ \mathrm{nm}^{-1}}
=5.94\ \mathrm{nm}=59.4\ \text{Å}.
$$

A direct numerical integration of the Schrödinger equation, followed by a search for the length at which $T=T_0$, gives the same value to the digits shown in the numerical output.

A source supplies electrons over a range of energies, so one must ask which of them sets the channel length. The answer is not obvious from the transmission formula, because the product $E(U-E)$ first rises and then falls as $E$ increases. Substituting $U-E=\hbar^2\kappa^2/(2m)$ in the denominator settles the matter:

$$
\frac1T-1
=\frac{mU^2L^2}{2\hbar^2E}
\left(\frac{\sinh\kappa L}{\kappa L}\right)^2 .
$$

The first factor falls as $E$ rises. For the second, the derivative of $\sinh y/y$ is $(y\cosh y-\sinh y)/y^2$. Its numerator vanishes at $y=0$ and has derivative $y\sinh y>0$, so $\sinh y/y$ increases with $y$. Since $\kappa$ falls as $E$ rises, the second factor falls too. Hence $T$ increases with energy throughout $0<E<U$. A channel that satisfies the requirement at the highest energy to be blocked satisfies it at every lower positive energy, and $L_{\min}$ rises with $E$.

The same result covers oblique incidence in a two-dimensional channel. Let the interfaces be straight and parallel to $y$, let the principal axes of the mass lie along $x$ and $y$, and let the transverse mass $m_y$ be uniform. The wave then has the form $e^{ik_yy}\psi(x)$ with $k_y$ conserved, and the one-dimensional equation holds with $E$ replaced by

$$
E_x=E-\frac{\hbar^2k_y^2}{2m_y}\le E .
$$

The barrier height in this equation is still $U$, because the transverse energy is the same in all regions. At a given total energy $0<E<U$, normal incidence therefore has the largest transmission. If the transverse mass changed at the interface, the effective barrier would depend on $k_y$ and this argument would no longer apply.

For an isotropic mass, $E_x=E\cos^2\theta$ at angle $\theta$ from the normal. With $L=L_{\min}$ and $E=0.10$ eV, the transmission falls from $1.0\times10^{-6}$ at normal incidence to $4.4\times10^{-7}$ at $30^\circ$ and $5.4\times10^{-8}$ at $60^\circ$.

The role of the mass is simple because the argument of the inverse hyperbolic sine doesn't contain it. At fixed $E$, $U$ and $T_0$,

$$
L_{\min}\propto m^{-1/2}.
$$

A mass of $0.05\,m_e$ requires 11.9 nm, twice the length required by $0.20\,m_e$, while a mass of $1.0\,m_e$ requires 2.66 nm. If instead the channel length $L$ is given, solving the boxed equation for $m$ yields the smallest admissible mass,

$$
m_{\min}=\frac{\hbar^2}{2(U-E)L^2}
\left[\operatorname{arcsinh}\sqrt{
\frac{4E(U-E)}{U^2}\left(\frac1{T_0}-1\right)}\right]^2 .
$$

For $L=5.0$ nm this is

$$
\frac{m_{\min}}{m_e}=\frac{0.0762\,(7.457)^2}{2(0.30)(5.0)^2}=0.28 .
$$

The original mass of $0.20\,m_e$ would give a transmission of $1.1\times10^{-5}$ at that length, about eleven times the limit. The heavier mass also makes the electrons slower: at fixed kinetic energy the velocity is $\sqrt{2E/m}$, so going from $0.20\,m_e$ to $0.28\,m_e$ lowers it by about 16 per cent.

For small $T_0$ the boxed result reduces to a logarithm. Define

$$
F=\frac{16E(U-E)}{U^2},\qquad
z^2=\frac F4\,\frac{1-T_0}{T_0},
$$

so that $\kappa L_{\min}=\operatorname{arcsinh}z=\ln(z+\sqrt{1+z^2})$. When $z\gg1$, the root is $z+1/(2z)$ to the order needed, and

$$
\operatorname{arcsinh}z\simeq\ln\left(2z+\frac1{2z}\right)
\simeq\ln(2z)+\frac1{4z^2}.
$$

The first term is $\frac12\ln(4z^2)=\frac12\ln(F/T_0)+\frac12\ln(1-T_0)$. For $T_0\ll1$ its last part is $-T_0/2$, while $1/(4z^2)\simeq T_0/F$. Thus

$$
\kappa L_{\min}\simeq\frac12\ln\frac F{T_0}
+T_0\left(\frac1F-\frac12\right).
$$

The logarithm suffices when $T_0\ll1$ and $T_0\ll F$. In the example $F=3.0$, and the correction to $\kappa L_{\min}$ is about $-2\times10^{-7}$, far below any useful precision. For $T_0=0.5$, by contrast, the logarithm gives 0.71 nm and the full formula 0.62 nm, so the approximation is about 14 per cent too long relative to the full result.

In the opaque regime, lowering $T_0$ by a factor of ten lengthens the channel by

$$
\Delta L=\frac{\ln10}{2\kappa}=0.92\ \mathrm{nm}
$$

in the example. This agrees with the rise from 4.11 nm at $T_0=10^{-4}$ to 5.94 nm at $10^{-6}$ and 7.78 nm at $10^{-8}$. Tightening the requirement a hundredfold costs less than 2 nm here, because the length depends on $T_0$ through a logarithm.

The opening discrepancy can now be traced. The exponential estimate sets $e^{-2\kappa L_{\exp}}=T_0$, or $L_{\exp}=\ln(1/T_0)/(2\kappa)$. At this length

$$
\sinh^2(\kappa L_{\exp})
=\frac14\left(\frac1{T_0}+T_0-2\right)
=\frac{(1-T_0)^2}{4T_0}.
$$

The prefactor in the transmission formula is $U^2/[4E(U-E)]=4/F$, so the transmission obeys

$$
\frac1T-1=\frac{(1-T_0)^2}{FT_0}.
$$

The estimate is too short when $T>T_0$, which means that the right-hand side is smaller than $(1-T_0)/T_0$. Cancelling the positive factor $(1-T_0)/T_0$ leaves the condition

$$
F>1-T_0 .
$$

Solving $16(E/U)(1-E/U)=1-T_0$ for $E/U$ gives the limits of this range,

$$
\frac EU=\frac12\left[1\pm\sqrt{1-\frac{1-T_0}{4}}\right].
$$

For $T_0=10^{-6}$ they are 0.067 and 0.933. Between them the exponential estimate is too short; outside them it is longer than necessary. It is therefore neither a general lower bound nor a general upper bound on the channel length.

For $T_0\ll1$ and $T_0\ll F$, the transmission at $L_{\exp}$ is close to $FT_0$, which is $3.0\times10^{-6}$ in the example. The missing length is $\ln F/(2\kappa)=\ln3/(2\times1.255\ \mathrm{nm}^{-1})=0.44$ nm. The factor $F$ measures how well the propagating wave outside matches the decaying wave inside. In terms of the wave numbers it is $16k^2\kappa^2/(k^2+\kappa^2)^2$, which is largest, and equal to 4, when $k=\kappa$, that is, at $E=U/2$. A strong disparity between $k$ and $\kappa$ makes $F$ small and adds reflection to the decay.

The limit $E\to U$ behaves differently, because the decay constant vanishes. With $U-E=\hbar^2\kappa^2/(2m)$, the argument of the inverse hyperbolic sine becomes

$$
z=\kappa\sqrt{\frac{2\hbar^2E}{mU^2}\left(\frac1{T_0}-1\right)} .
$$

As $\kappa\to0$ at fixed $T_0$, $z\to0$ and $\operatorname{arcsinh}z/z\to1$. Dividing by $\kappa$ and setting $E=U$ gives

$$
L_{\min}\to
\sqrt{\frac{2\hbar^2}{mU}\left(\frac1{T_0}-1\right)} .
$$

The required length stays finite, but for $T_0\ll1$ it now grows as $T_0^{-1/2}$ instead of logarithmically. For the example it is about 1380 nm. This number belongs to the coherent model and isn't a practical channel design. It is approached very close to the top: the limit needs $z\ll1$, hence $U-E\ll UT_0/4$, and $UT_0/4$ is $10^{-7}$ eV here. The increase at lower energies is already appreciable, from 5.94 nm at 0.10 eV to 10.3 nm at 0.30 eV and 20.9 nm at 0.38 eV. A channel length quoted as a tunnelling limit should therefore come with the highest energy to be blocked.

Above the barrier the wave in the channel oscillates. Writing $\kappa=iq$, with $q=\sqrt{2m(E-U)}/\hbar$, turns $\sinh^2(\kappa L)$ into $-\sin^2(qL)$, and the sign cancels that of $U-E$:

$$
T=\left[1+\frac{U^2\sin^2(qL)}{4E(E-U)}\right]^{-1},\qquad E>U.
$$

The transmission returns to one whenever $qL$ is a multiple of $\pi$. There is then no length beyond which it remains below a prescribed $T_0<1$, and lengthening the channel can't replace a sufficiently high barrier.

For this reason $L_{\min}$ is a limit on transmission below the barrier and not yet a limit on the off-current of a transistor. The current also depends on the occupations of source and drain, the number of transverse modes, and the electrons that pass over the barrier. A barrier whose height or shape changes as the channel is shortened, a nonparabolic band, unequal masses, or scattering in the channel would each require a new calculation of $T$. Within the stated model, the boxed length at the highest blocked energy is both necessary and sufficient.

## Table of computed values

```
transport mass = 0.20 electron masses
barrier height U = 0.40 eV
highest blocked energy E = 0.10 eV
allowed transmission T0 = 1.0e-06 (no unit)
hbar^2/electron mass = 0.076200 eV nm^2
lead wave number k = 0.7245 nm^-1
decay constant kappa = 1.2549 nm^-1
factor 16E(U-E)/U^2 = 3.0000 (no unit)
arcsinh value kappa*L_min = 7.4571 (no unit)
L_min, formula = 5.9423 nm
L_min, formula = 59.423 angstrom
L_min, numerical search = 5.9423 nm
opaque-limit length = 5.9423 nm
exponential-only length = 5.5046 nm
T at exponential-only length = 3.000e-06 (no unit)
length per decade = 0.9174 nm
exponential-only too short from E/U = 0.0670 (no unit)
exponential-only too short up to E/U = 0.9330 (no unit)
mass 0.05 electron masses: L_min = 11.885 nm
mass 0.10 electron masses: L_min = 8.404 nm
mass 0.20 electron masses: L_min = 5.942 nm
mass 0.50 electron masses: L_min = 3.758 nm
mass 1.00 electron masses: L_min = 2.657 nm
energy 0.02 eV: L_min = 4.794 nm
energy 0.10 eV: L_min = 5.942 nm
energy 0.20 eV: L_min = 7.418 nm
energy 0.30 eV: L_min = 10.292 nm
energy 0.38 eV: L_min = 20.896 nm
barrier-top limit E = U: L_min = 1380.2 nm
allowed T0 5.0e-01: L_min = 0.624 nm
allowed T0 1.0e-02: L_min = 2.271 nm
allowed T0 1.0e-04: L_min = 4.107 nm
allowed T0 1.0e-06: L_min = 5.942 nm
allowed T0 1.0e-08: L_min = 7.777 nm
angle 0 degrees at L_min: T = 1.000e-06 (no unit)
angle 30 degrees at L_min: T = 4.419e-07 (no unit)
angle 60 degrees at L_min: T = 5.374e-08 (no unit)
fixed channel length = 5.0 nm
T at fixed length, original mass = 1.064e-05 (no unit)
minimum mass at fixed length = 0.2825 electron masses
```
